**Mulliken charges of ZnO: one density, many charges**

The program shows that the Mulliken charge \(q_A=Z_A-\sum_{\mu\in A}(PS)_{\mu\mu}\) has no basis-set limit independent of the route; \(P\) is the density matrix, \(S\) the overlap matrix and \(Z_A\) the nuclear charge. It re-expands the 38-electron Hartree–Fock determinant of ZnO about Zn alone and about O alone, keeping angular momenta up to \(L\). It asserts that the number of missed electrons falls at each step in \(L\), is below 0.01 at \(L=400\), and that the dipole there agrees with the original within 0.1 D. The Zn charge is −8 e in one expansion and +30 e in the other, while both dipoles reach −7.062 D. When mixtures of molecular orbitals are labelled Zn or O, the same density matrix is asserted to give Zn charges of 0, +1 and +2 e. None of these functions is built on one nucleus, so this assertion tests only the algebra of the division, not an atom-centred basis. In ordinary bases, moving 16 functions from Zn to O changes the Zn charge by 0.550 e. The program asserts that this is more than three times both the dipole change divided by the bond length and the change in the electron count near O. PBE0 and scalar-relativistic calculations in def2-SVP indicate the size of effects left out of the main model.

## Check in Python

```python
# RESULT UNDER TEST: Mulliken charges have no route-independent basis limit.
# The same N-electron density of ZnO can be expanded about Zn alone
# (charge of Zn = Z_Zn - N) or about O alone (charge of Zn = Z_Zn).
# Functions labelled Zn or O can give charges between these for the same
# density; here they are mixed molecular orbitals, not one-centre functions,
# so that part tests only the algebra.
# Symbols: S overlap matrix, D density matrix (occupation 2 included),
# L highest angular momentum kept about one centre, R bond length,
# m angular momentum about the bond axis, w share of population put on Zn.
# Atomic units inside; Zn at the origin, O at z = +R.
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, dft

BOHR = const.physical_constants["Bohr radius"][0]
DEBYE = const.e * BOHR / (1e-21 / const.c)   # debye per atomic unit
R_NM = 0.170
R = R_NM * 1e-9 / BOHR
Z_ZN, Z_O = 30, 8
N = Z_ZN + Z_O


def molecule(basis_zn, basis_o):
    return gto.M(atom=[["Zn", (0, 0, 0)], ["O", (0, 0, R)]], unit="Bohr",
                 basis={"Zn": basis_zn, "O": basis_o}, verbose=0)


def solve(mf, guess=None):
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    if not mf.converged:
        mf = mf.newton()
        mf.kernel(mf.mo_coeff, mf.mo_occ)
    assert mf.converged
    return mf


def zn_charge(mol, dm):
    populations = np.einsum("ij,ji->i", dm, mol.intor("int1e_ovlp"))
    first, last = mol.aoslice_by_atom()[0, 2:4]
    return Z_ZN - populations[first:last].sum()


def dipole(mol, dm):
    z_matrix = mol.intor("int1e_r")[2]
    return Z_O * R - np.sum(dm * z_matrix)


def electrons_near_oxygen(mol, dm):
    # electrons inside a sphere of radius R/2 about O, by quadrature
    t, wt = np.polynomial.legendre.leggauss(60)
    t, wt = (t + 1) / 2, wt / 2
    r, wr = R / 2 * t**2, R * t * wt
    x, wx = np.polynomial.legendre.leggauss(40)
    rr, xx = np.meshgrid(r, x, indexing="ij")
    pts = np.stack([rr * np.sqrt(1 - xx**2), 0 * rr, R + rr * xx], -1)
    ao = mol.eval_gto("GTOval_sph", pts.reshape(-1, 3))
    rho = np.sum((ao @ dm) * ao, axis=1).reshape(rr.shape)
    return 2 * np.pi * np.einsum("r,x,rx->", wr * r**2, wx, rho)


def axial_numbers(mol):
    # m label of each real spherical atomic function
    labels = []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        ms = [1, -1, 0] if l == 1 else list(range(-l, l + 1))
        labels += ms * mol.bas_nctr(shell)
    return np.array(labels)


def occupied_blocks(mol, dm):
    # orthonormal occupied orbitals for m = 0, 1, 2 (cosine partners)
    overlap, labels = mol.intor("int1e_ovlp"), axial_numbers(mol)
    blocks = {}
    for m in (0, 1, 2):
        idx = np.where(labels == m)[0]
        s, v = np.linalg.eigh(overlap[np.ix_(idx, idx)])
        root = (v * np.sqrt(s)) @ v.T
        inverse_root = (v / np.sqrt(s)) @ v.T
        occ, u = np.linalg.eigh(root @ dm[np.ix_(idx, idx)] @ root)
        assert np.all(np.minimum(abs(occ), abs(occ - 2)) < 1e-3)
        blocks[m] = (idx, inverse_root @ u[:, occ > 1])
    return blocks


def legendre_table(m, x, lmax):
    # associated Legendre functions with unit norm on -1 < x < 1
    p = np.zeros((lmax + 1, len(x)))
    norm2 = 0.5
    for k in range(1, m + 1):
        norm2 *= (2 * k + 1) / (2 * k)
    p[m] = np.sqrt(norm2) * (1 - x**2) ** (m / 2)
    for l in range(m + 1, lmax + 1):
        p[l] = x * p[l - 1]
        if l > m + 1:
            k = l - 1
            p[l] -= np.sqrt((k*k - m*m) / (4*k*k - 1)) * p[l - 2]
        p[l] *= np.sqrt((4*l*l - 1) / (l*l - m*m))
    return p


def panel_grid(edges, order):
    # Gauss-Legendre points and weights on consecutive panels
    t, wt = np.polynomial.legendre.leggauss(order)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    return ((mid[:, None] + half[:, None] * t).ravel(),
            (half[:, None] * wt).ravel())


def radial_grid():
    # panels crowded towards both nuclei, at r = 0 and r = R
    d = R / 2 * 0.5 ** np.arange(10)
    edges = np.concatenate([[0, R], d, R - d, R + d,
                            R + R * np.array([1, 2, 4, 8])])
    return panel_grid(np.unique(np.round(edges, 12)), 8)


def angular_grid():
    # polar angle from the direction of the other nucleus; the panels
    # shrink there to resolve its core, and elsewhere stay short enough
    # for products of the highest Legendre functions used
    edges = np.concatenate([[0, 0.00625, 0.0125, 0.025],
                            np.linspace(0.05, np.pi, 63)])
    theta, w = panel_grid(edges, 20)
    return np.cos(theta), w * np.sin(theta)


def expand_about(mol, blocks, centre, lvalues):
    # re-expand the determinant about one nucleus, keeping l <= L
    z0, direction = (0.0, 1.0) if centre == "Zn" else (R, -1.0)
    r, wr = radial_grid()
    x, wx = angular_grid()
    rr, xx = np.meshgrid(r, x, indexing="ij")
    z = z0 + direction * rr * xx
    pts = np.stack([rr * np.sqrt(1 - xx**2), 0 * rr, z], -1)
    pieces = {m: [] for m in blocks}
    for part in np.array_split(pts, 8):
        ao = mol.eval_gto("GTOval_sph", part.reshape(-1, 3))
        for m, (idx, coeff) in blocks.items():
            values = ao[:, idx] @ coeff
            pieces[m].append(values.reshape(len(part), len(x), -1))
    shell = wr * r**2
    volume = 2 * np.pi * wx[:, None] * shell[None, :]
    full = np.zeros((len(x), len(r)))
    cut = {L: np.zeros_like(full) for L in lvalues}
    kept = dict.fromkeys(lvalues, 0.0)
    for m in blocks:
        psi = np.concatenate(pieces[m])
        full += 2 * np.sum(psi**2, axis=2).T
        table = legendre_table(m, x, max(lvalues))
        f = np.tensordot(table * wx, psi, axes=(1, 1))
        azimuth = 2 * np.pi if m == 0 else np.pi
        for L in lvalues:
            part = f[:L + 1]
            g = (part * np.sqrt(shell)[None, :, None])
            g = g.reshape(-1, part.shape[2])
            T = azimuth * g.T @ g
            kept[L] += (2 if m == 0 else 4) * np.trace(T)
            phi = np.tensordot(table[:L + 1], part, axes=(0, 0))
            cut[L] += 2 * np.sum((phi @ np.linalg.inv(T)) * phi, axis=2)
    total = np.sum(volume * full)
    print(f"   electrons found by quadrature: {total:.5f}")
    assert abs(total - N) < 1e-3
    rows = []
    for L in lvalues:
        count = np.sum(volume * cut[L])
        assert abs(count - N) < 1e-5
        error = np.sum(volume * abs(cut[L] - full))
        mu = Z_O * R - np.sum(volume * cut[L] * z.T)
        rows.append((L, N - kept[L], error, mu * DEBYE))
    return rows


# ---- self-consistent calculations in ordinary two-centre bases ----
svp = molecule("def2-svp", "def2-svp")
hf_svp = solve(scf.RHF(svp))
dm_svp = np.asarray(hf_svp.make_rdm1())
tz_zn = gto.basis.load("def2-tzvp", "Zn")
tz_o = gto.basis.load("def2-tzvp", "O")
exponents = [0.08, 0.08, 0.15, 0.25]           # one s, p, d, f shell
extra = [[l, [a, 1.0]] for l, a in enumerate(exponents)]
cases = {"def2-SVP": (svp, hf_svp)}
for name, bz, bo in (("def2-TZVP", tz_zn, tz_o),
                     ("TZVP + shells on Zn", tz_zn + extra, tz_o),
                     ("TZVP + shells on O", tz_zn, tz_o + extra)):
    mol = molecule(bz, bo)
    guess = scf.addons.project_dm_nr2nr(svp, dm_svp, mol)
    cases[name] = (mol, solve(scf.RHF(mol), guess))

print(f"bond length R = {R_NM:.3f} nm; electrons N = {N}")
print(f"dipole of charges +e and -e at distance R = {R*DEBYE:.3f} D")
print("extra shell exponents s,p,d,f (1/bohr^2):", exponents)
print("Hartree-Fock, ordinary two-centre bases:")
data = {}
for name, (mol, mf) in cases.items():
    dm = np.asarray(mf.make_rdm1())
    data[name] = (mf.e_tot, zn_charge(mol, dm), dipole(mol, dm),
                  electrons_near_oxygen(mol, dm))
    e, q, mu, inside = data[name]
    print(f" {name}: {mol.nao} functions, energy {e:.5f} hartree")
    print(f"   Zn Mulliken charge {q:+.3f} e, dipole {mu*DEBYE:.3f} D,"
          f" electrons within R/2 of O {inside:.4f}")
on_zn, on_o = data["TZVP + shells on Zn"], data["TZVP + shells on O"]
assert max(on_zn[0], on_o[0]) < data["def2-TZVP"][0] + 1e-7
dq = on_o[1] - on_zn[1]
dmu = on_o[2] - on_zn[2]
dinside = on_o[3] - on_zn[3]
assert abs(dq) > 0.05
assert abs(dq) > 3 * abs(dmu / R) and abs(dq) > 3 * abs(dinside)
print("change when the extra shells move from Zn to O:")
print(f"   Zn Mulliken charge {dq:+.3f} e")
print(f"   dipole {dmu*DEBYE:+.4f} D, dipole/R {dmu/R:+.4f} e")
print(f"   electrons within R/2 of O {dinside:+.4f}")

# ---- one density, all functions on a single nucleus ----
mol, mf = cases["def2-TZVP"]
D = np.asarray(mf.make_rdm1())
S = mol.intor("int1e_ovlp")
blocks = occupied_blocks(mol, D)
counts = [blocks[m][1].shape[1] for m in (0, 1, 2)]
assert 2 * counts[0] + 4 * counts[1] + 4 * counts[2] == N
print("occupied sigma orbitals, pi pairs, delta pairs:", counts)
mu_reference = dipole(mol, D) * DEBYE
for centre in ("Zn", "O"):
    q_zn = Z_ZN - (N if centre == "Zn" else 0)
    q_o = Z_O - (N if centre == "O" else 0)
    print(f"all functions on {centre}: Mulliken charges"
          f" Zn {q_zn:+d} e, O {q_o:+d} e")
    rows = expand_about(mol, blocks, centre, [10, 25, 100, 400])
    for L, missing, error, mu in rows:
        print(f"   L={L}: electrons missed {missing:.5f}, integrated"
              f" |density error| {error:.5f}, dipole {mu:.3f} D")
    missed = [row[1] for row in rows]
    assert all(a > b for a, b in zip(missed, missed[1:]))
    assert missed[-1] < 0.01 and rows[-1][2] < 0.15
    assert abs(rows[-1][3] - mu_reference) < 0.1

# ---- one density, any chosen charge from orbitals labelled Zn or O ----
n_occ = N // 2
psi = mf.mo_coeff[:, :n_occ]
g = mf.mo_coeff[:, n_occ:2 * n_occ]
print("same def2-TZVP density, mixed orbitals labelled Zn or O for a target:")
for target in (0, 1, 2):
    w = (Z_ZN - target) / N
    U = np.hstack([psi + (1 - w) * g, psi - w * g])
    metric = U.T @ S @ U
    c = np.linalg.solve(metric, U.T @ S @ psi)
    P = 2 * c @ c.T
    charge = Z_ZN - np.diag(P @ metric)[:n_occ].sum()
    change = abs(U @ P @ U.T - D).max()
    assert abs(charge - target) < 1e-6 and change < 1e-6
    print(f"   share w = {w:.4f}: Zn charge {charge:+.4f} e,"
          f" largest density-matrix change {change:.0e}")

# ---- size of effects left out of the Hartree-Fock model ----
pbe0 = dft.RKS(svp)
pbe0.xc = "pbe0"
pbe0.grids.level = 2
pbe0 = solve(pbe0, dm_svp)
x2c = solve(scf.RHF(svp).sfx2c1e(), dm_svp)
print("left-out effects, shifts from Hartree-Fock in def2-SVP:")
for name, other in (("PBE0 (correlation indicator)", pbe0),
                    ("scalar relativity (X2C)", x2c)):
    dm = np.asarray(other.make_rdm1())
    shift_q = zn_charge(svp, dm) - data["def2-SVP"][1]
    shift_mu = (dipole(svp, dm) - data["def2-SVP"][2]) * DEBYE
    print(f"   {name}: Zn charge {shift_q:+.3f} e,"
          f" dipole {shift_mu:+.3f} D")
print("all good")
```

It prints:

```
bond length R = 0.170 nm; electrons N = 38
dipole of charges +e and -e at distance R = 8.165 D
extra shell exponents s,p,d,f (1/bohr^2): [0.08, 0.08, 0.15, 0.25]
Hartree-Fock, ordinary two-centre bases:
 def2-SVP: 45 functions, energy -1852.19751 hartree
   Zn Mulliken charge +0.727 e, dipole -6.591 D, electrons within R/2 of O 7.0934
 def2-TZVP: 79 functions, energy -1852.55011 hartree
   Zn Mulliken charge +0.766 e, dipole -7.062 D, electrons within R/2 of O 7.0584
 TZVP + shells on Zn: 95 functions, energy -1852.55344 hartree
   Zn Mulliken charge +0.589 e, dipole -7.086 D, electrons within R/2 of O 7.0598
 TZVP + shells on O: 95 functions, energy -1852.55307 hartree
   Zn Mulliken charge +1.138 e, dipole -7.239 D, electrons within R/2 of O 7.0587
change when the extra shells move from Zn to O:
   Zn Mulliken charge +0.550 e
   dipole -0.1534 D, dipole/R -0.0188 e
   electrons within R/2 of O -0.0010
occupied sigma orbitals, pi pairs, delta pairs: [9, 4, 1]
all functions on Zn: Mulliken charges Zn -8 e, O +8 e
   electrons found by quadrature: 38.00000
   L=10: electrons missed 1.60069, integrated |density error| 3.60506, dipole -5.116 D
   L=25: electrons missed 0.33104, integrated |density error| 1.33236, dipole -6.885 D
   L=100: electrons missed 0.00172, integrated |density error| 0.06896, dipole -7.062 D
   L=400: electrons missed 0.00000, integrated |density error| 0.00105, dipole -7.062 D
all functions on O: Mulliken charges Zn +30 e, O -30 e
   electrons found by quadrature: 38.00000
   L=10: electrons missed 14.30241, integrated |density error| 24.80211, dipole -26.925 D
   L=25: electrons missed 5.84733, integrated |density error| 10.89479, dipole -10.422 D
   L=100: electrons missed 0.38568, integrated |density error| 1.56018, dipole -7.119 D
   L=400: electrons missed 0.00150, integrated |density error| 0.06502, dipole -7.062 D
same def2-TZVP density, mixed orbitals labelled Zn or O for a target:
   share w = 0.7895: Zn charge -0.0000 e, largest density-matrix change 3e-15
   share w = 0.7632: Zn charge +1.0000 e, largest density-matrix change 3e-15
   share w = 0.7368: Zn charge +2.0000 e, largest density-matrix change 3e-15
left-out effects, shifts from Hartree-Fock in def2-SVP:
   PBE0 (correlation indicator): Zn charge -0.132 e, dipole +1.000 D
   scalar relativity (X2C): Zn charge -0.029 e, dipole +0.218 D
all good
```
